# When evanescent waves carry current through a gate barrier

An electron beam in silicon meets a 2 nm insulating barrier with a metal gate behind it. Inside the barrier the wavefunction is a decaying wave plus a growing one, and at the entrance face the growing wave has only $2.0\times10^{-5}$ of the amplitude of the decaying one. Leaving it out, with the decaying wave held fixed, changes the electron density at that face by about 7 parts in a million. It also changes the current through the barrier from about 590 A/cm² to zero.

The statement "evanescent waves carry no current" is therefore true of the decaying wave taken alone and false of the state in the barrier. The missing ingredient is the relative phase of the two waves.

## The counter-example

**Model.** Motion is along $x$, normal to the layers. Silicon fills $x<0$, the barrier $0<x<d$, and the gate $x>d$. The potential is real and constant in each region, and the electron has a definite energy. Energies are counted from the silicon conduction-band edge.

- The electron energy is 0.10 eV and its mass in silicon is $m_1=0.92\,m_0$, with $m_0$ the free-electron mass.
- The barrier top is at 1.50 eV, with $m_b=0.2\,m_0$ and $d=2.0$ nm.
- The gate band bottom is at $-4.9$ eV, with $m_2=1.0\,m_0$.

In the electrodes the wavenumbers are $k_i=\sqrt{2m_i\times(\text{kinetic energy})}/\hbar$, which gives $k_1=1.554$ nm⁻¹ and $k_2=11.456$ nm⁻¹. The electron lies $\phi=1.40$ eV below the barrier top, so its wave there has the decay constant
$$\kappa=\frac{\sqrt{2m_b\phi}}{\hbar}=2.711\ \text{nm}^{-1},\qquad \kappa d=5.422 .$$

**What current means.** With a position-dependent mass the Schrödinger equation is
$$i\hbar\,\partial_t\Psi=-\frac{\hbar^2}{2}\,\partial_x\!\left(\frac1m\,\partial_x\Psi\right)+V\Psi .$$
Insert $\partial_t\Psi$ into $\partial_t|\Psi|^2=2\,\mathrm{Re}(\Psi^*\partial_t\Psi)$. For real $V$ the potential term is the real part of an imaginary number and drops out, leaving
$$\partial_t|\Psi|^2=-\hbar\,\mathrm{Im}\!\left[\Psi^*\partial_x\!\left(\frac{\partial_x\Psi}{m}\right)\right]=-\partial_x J,\qquad J=\frac{\hbar}{m}\,\mathrm{Im}(\Psi^*\partial_x\Psi).$$
The derivative could be moved outside because the extra term, $|\partial_x\Psi|^2/m$, is real. $J$ is the particle flux towards positive $x$. In a stationary state $|\Psi|^2$ does not change in time, so $J$ has the same value at every $x$.

**The exit face.** Measure the barrier waves from $x=d$:
$$\psi=a\,e^{\kappa(x-d)}+b\,e^{-\kappa(x-d)} .$$
No electron arrives from the gate side, so there $\psi=t\,e^{ik_2(x-d)}$. The equation requires $\psi$ and $\psi'/m$ to be continuous:
$$a+b=t,\qquad \frac{\kappa}{m_b}(a-b)=\frac{ik_2}{m_2}\,t .$$
Multiply the second condition by $m_b/\kappa$ and define $\gamma_2=k_2m_b/(\kappa m_2)$. Then $a-b=i\gamma_2t$, and half the sum and half the difference give
$$a=\frac t2(1+i\gamma_2),\qquad b=\frac t2(1-i\gamma_2).$$
These are complex conjugates apart from the common factor $t$. The growing and decaying waves therefore have equal size at the exit, and their ratio is a pure phase factor:
$$\frac ab=\frac{1+i\gamma_2}{1-i\gamma_2}=e^{i\theta},\qquad \theta=2\arctan\gamma_2 .$$
Here $\gamma_2=11.456\times0.2/(2.711\times1.0)=0.845$ and $\theta=80.4^\circ$. The thickness does not enter.

**The current.** At $x=d$ we have $\psi=a+b$ and $\psi'=\kappa(a-b)$, so
$$J=\frac{\hbar\kappa}{m_b}\,\mathrm{Im}\big[t^*\,i\gamma_2t\big]=\frac{\hbar\kappa\gamma_2}{m_b}|t|^2=\frac{\hbar k_2}{m_2}|t|^2 .$$
This is the flux leaving through the gate, now computed from the two evanescent waves. It is not zero.

**Back to the entrance.** Write the same waves as $\psi=Ae^{\kappa x}+Be^{-\kappa x}$. Comparison gives $A=ae^{-\kappa d}$ and $B=be^{\kappa d}$, hence
$$\frac AB=e^{-2\kappa d}e^{i\theta},\qquad e^{-2\kappa d}=e^{-10.844}=1.95\times10^{-5}.$$
The phase is unchanged, because only real factors were moved. The density at $x=0$, relative to that of the decaying wave alone, is $|1+A/B|^2\approx1+2e^{-2\kappa d}\cos\theta$, an excess of $6.5\times10^{-6}$. At the exit the same ratio is $|1+e^{i\theta}|^2=2+2\cos\theta=2.33$. The growing wave is thus a negligible part of the density at one face and a large part at the other, while the current is the same at both.

## The transmitted fraction

To express the current relative to the incident beam, let the silicon wave be $e^{ik_1x}+re^{-ik_1x}$ and define $\gamma_1=k_1m_b/(\kappa m_1)=0.125$. Continuity at $x=0$ gives
$$1+r=A+B,\qquad i\gamma_1(1-r)=A-B .$$
Divide the second equation by $i\gamma_1$ and add it to the first, which removes $r$:
$$2=A\left(1-\frac i{\gamma_1}\right)+B\left(1+\frac i{\gamma_1}\right).$$
Now insert $A=\tfrac t2(1+i\gamma_2)e^{-\kappa d}$ and $B=\tfrac t2(1-i\gamma_2)e^{\kappa d}$. The factor multiplying $\tfrac t2e^{\kappa d}$ is
$$z=(1-i\gamma_2)\left(1+\frac i{\gamma_1}\right)=\left(1+\frac{\gamma_2}{\gamma_1}\right)+i\left(\frac1{\gamma_1}-\gamma_2\right),$$
and the factor multiplying $\tfrac t2e^{-\kappa d}$ is $z^*$. Therefore
$$2=t\,\big[\mathrm{Re}\,z\,\cosh\kappa d+i\,\mathrm{Im}\,z\,\sinh\kappa d\big].$$
The transmission probability is the ratio of outgoing to incident flux,
$$T=\frac{k_2/m_2}{k_1/m_1}|t|^2=\frac{\gamma_2}{\gamma_1}|t|^2 .$$
Take the squared modulus, multiply numerator and denominator by $\gamma_1^2$, and obtain
$$T=\frac{4\gamma_1\gamma_2}{(\gamma_1+\gamma_2)^2\cosh^2\kappa d+(1-\gamma_1\gamma_2)^2\sinh^2\kappa d}.$$
With $\cosh^2=1+\sinh^2$ and $(\gamma_1+\gamma_2)^2+(1-\gamma_1\gamma_2)^2=(1+\gamma_1^2)(1+\gamma_2^2)$ this becomes
$$T=\frac{4\gamma_1\gamma_2}{(\gamma_1+\gamma_2)^2+(1+\gamma_1^2)(1+\gamma_2^2)\sinh^2\kappa d}.$$
For a thick barrier $\sinh^2\kappa d\approx e^{2\kappa d}/4$ dominates the denominator, and
$$T\approx\frac{16\gamma_1\gamma_2}{(1+\gamma_1^2)(1+\gamma_2^2)}\,e^{-2\kappa d}=0.968\times1.95\times10^{-5}=1.89\times10^{-5}.$$
Numerical integration of the Schrödinger equation through the barrier gives the same $1.89\times10^{-5}$.

Take an incident beam of density $10^{19}$ cm⁻³, all at this one energy. Its speed is $\hbar k_1/m_1=1.96\times10^5$ m/s, so it brings $3.13\times10^7$ A/cm² to the barrier. The transmitted part is $3.13\times10^7\times1.89\times10^{-5}\approx590$ A/cm². (The magnitude of the electric current is quoted; its direction is opposite to the electron flux.)

## The general statement and its proof

In a uniform barrier with real potential, real energy and purely imaginary wavenumber, the state $\psi=Ae^{\kappa x}+Be^{-\kappa x}$ carries the flux
$$J=\frac{2\hbar\kappa}{m_b}\,\mathrm{Im}(AB^*)=\frac{2\hbar\kappa}{m_b}|A||B|\sin\theta,$$
where $\theta$ is the phase of $A$ relative to $B$. One wave alone carries none. Two waves carry current if and only if $A/B$ is not real, that is, if $\theta$ is not a multiple of $\pi$.

For the proof, multiply out
$$\psi^*\psi'=\kappa\,(A^*e^{\kappa x}+B^*e^{-\kappa x})(Ae^{\kappa x}-Be^{-\kappa x})$$
$$=\kappa\left[|A|^2e^{2\kappa x}-|B|^2e^{-2\kappa x}+AB^*-A^*B\right].$$
The first two terms belong to the separate waves. They are real and contribute nothing to the imaginary part. The last two are a number minus its complex conjugate, $2i\,\mathrm{Im}(AB^*)$, and their exponentials have cancelled. Multiplying the imaginary part by $\hbar/m_b$ gives the formula. For $B\neq0$, $\mathrm{Im}(AB^*)=|B|^2\,\mathrm{Im}(A/B)$, which vanishes precisely when $A/B$ is real. $\square$

The current is thus an interference term and cannot be divided between the two waves. This explains the opening numbers. The growing wave is tiny at the entrance, but it is multiplied by the large decaying wave. Per unit incident amplitude, $|A|=4.83\times10^{-6}$ and $|B|=0.247$. With masses in units of $m_0$,
$$T=\frac{(2\kappa/m_b)|A||B|\sin\theta}{k_1/m_1}=\frac{27.11\times1.194\times10^{-6}\times0.986}{1.689}=1.89\times10^{-5}.$$

There is also a picture in terms of phase. Write $\psi=Re^{iS}$ with real $R$ and $S$. Then $J=(\hbar/m_b)R^2S'$, so current requires a phase that varies in space. A single evanescent wave is a real function times a constant, and its phase is uniform. The same holds for two waves with a real ratio. A non-real ratio makes the phase turn, slowly where the density is high and faster where it is low, so that $R^2S'$ stays constant.

Keep $|A|$ and $|B|$ of the example fixed and change only $\theta$. The current is then 0 at $0^\circ$, 300 A/cm² at $30^\circ$, 600 A/cm² at $90^\circ$, 0 at $180^\circ$, and $-600$ A/cm² at $270^\circ$. These states need different conditions at the electrodes; a negative value means net flow from gate to silicon.

## What sets the phase

For a conducting collector $\theta=2\arctan\gamma_2$, and hence $\sin\theta=2\gamma_2/(1+\gamma_2^2)$. This is largest at $\gamma_2=1$, where $k_2/m_2=\kappa/m_b$. For $\gamma_2\to0$ the outgoing electron becomes slow, $\theta\to0$, and the wave meets the face with nearly zero slope. For $\gamma_2\to\infty$, $\theta\to180^\circ$ and $\psi$ nearly vanishes at the face, as at a hard wall. In both limits the current vanishes for a given $|b|$.

Now replace the gate by a thick insulator in which the electron has decay constant $\kappa_3$ and mass $m_3$. The wave there is $s\,e^{-\kappa_3(x-d)}$, and matching gives
$$a+b=s,\qquad a-b=-\rho s,\qquad \rho=\frac{\kappa_3m_b}{\kappa m_3},$$
$$\frac ab=\frac{1-\rho}{1+\rho}.$$
The factor $i$ has gone and the ratio is real. For a collector band edge at 2.0 eV and $m_3=1.0\,m_0$, $a/b=0.315$. The growing wave is then nearly a third of the decaying one at the exit, yet the current is zero and all electrons are reflected. For an edge at 3.0 eV and $m_3=0.5\,m_0$ the ratio is 0.047, with the same result. The presence of both waves is necessary for current but not sufficient.

## Complex bands and the tunnelling mass

The parabolic relation between $\kappa$ and $\phi$ ignores the valence band of the insulator. A two-band model includes it through a coupling $P$ between a conduction amplitude $c$ and a valence amplitude $v$, with gap $E_g$:
$$i\hbar\,\partial_tc=-iP\,\partial_xv,\qquad i\hbar\,\partial_tv=-E_gv-iP\,\partial_xc .$$
The energy zero is now the insulator's conduction edge. At energy $-\phi$ the second equation gives $v=-iPc'/(E_g-\phi)$. Inserting this in the first gives
$$c''=\kappa^2c,\qquad \kappa^2=\frac{\phi(E_g-\phi)}{P^2}.$$
For a propagating wave of small energy $E$ above the edge, the same equations give $P^2k^2=E(E+E_g)\approx EE_g$. Matching this to $E=\hbar^2k^2/2m_b$ fixes $P^2=\hbar^2E_g/2m_b$, so
$$\kappa^2=\frac{2m_t\phi}{\hbar^2},\qquad m_t=m_b\left(1-\frac{\phi}{E_g}\right).$$

The current follows from the time derivative of $|c|^2+|v|^2$:
$$\partial_t(|c|^2+|v|^2)=-\frac{2P}\hbar\,\mathrm{Re}(c^*\partial_xv+v^*\partial_xc)=-\partial_x\left[\frac{2P}\hbar\,\mathrm{Re}(c^*v)\right].$$
Substituting $v$ into the bracket gives
$$J=\frac{2P^2}{\hbar(E_g-\phi)}\,\mathrm{Im}(c^*c')=\frac\hbar{m_t}\,\mathrm{Im}(c^*c').$$
The earlier proof applies to $c$ with $m_b$ replaced by $m_t$: the same tunnelling mass enters the decay and the current. With $E_g=5.8$ eV, $m_t=0.152\,m_0$ and $\kappa=2.36$ nm⁻¹, which raises $T$ by a factor 3.4 when $c$ and $c'/m_t$ are continuous at the faces, an assumed rule. It holds for uniform $P$, but a uniform $P$ with silicon's gap of 1.12 eV would give silicon a mass of $0.04\,m_0$, not $0.92\,m_0$. The factor depends strongly on the rule: matching with $m_b$ in place of $m_t$ would give 4.7, and keeping $\sqrt P\,c$ and $\sqrt P\,v$ continuous at the silicon face, with $P$ there fitted to the silicon mass and gap, would give 13.

In a crystal of period $L$ an evanescent $k$ can also have a real part. A single such wave still carries no net current along $x$, summed over a cross-section of the crystal: one period multiplies that current by $e^{-2L\,\mathrm{Im}\,k}$, but it must be uniform, so it is zero. Local currents of opposite sign can remain within the cross-section. For two waves $k$ and $k'$ the interference term is multiplied by $e^{i(k'-k^*)L}$. Uniformity allows it to survive only if $k'=k^*$, up to a multiple of $2\pi/L$. The partner is thus the wave at $k^*$, which coincides with $-k$, up to a multiple of $2\pi/L$, when the real part of $k$ is $0$ or $\pi/L$. The relative phase of the coefficients at which the current vanishes then depends on how the overall phases of the two Bloch functions are chosen.

## Where the statement stops

It concerns flow normal to the layers. A wave $e^{iqy-\kappa x}$ has $J_x=0$ but carries $J_y=\hbar q|\psi|^2/m_b$ along the interface. It also needs a real potential. If absorption is described by a complex one, then $k=q+i\kappa$ with $q\ne0$, and a single decaying wave carries $J=\hbar q|\psi|^2/m_b$. Finally, $J$ belongs to one scattering state. The formula for $T$ is symmetric in $\gamma_1$ and $\gamma_2$, so the gate sends electrons back with the same probability, and a net current requires unequal occupations.

## Beside a real gate stack

The barrier parameters are rough values typical of HfO₂ on silicon; the single-energy beam is an idealisation. A non-degenerate gas of the same density and normal mass at 300 K, with in-plane motion ignored, would pass about 30 A/cm² rather than 590. At this density the gas is mildly degenerate if it all sits in the two silicon valleys with this normal mass, which raises the figure to about 36; if it is shared among all six valleys, those two pass about 11. Of the changes computed here, the largest comes from the thin SiO₂ layer usually present between the two. Adding 0.5 nm of it (3.1 eV, $0.5\,m_0$) multiplies $T$ by $2.0\times10^{-3}$ and leaves about 1.2 A/cm². These are bulk values, which a layer this thin need not reach; an offset of 2.0 eV would give $8.9\times10^{-3}$. The other changes, each made alone in the original model and given as factors on $T$, are smaller:

- A barrier mass of $0.15\,m_0$ gives a factor 3.6. Read as a tunnelling mass, this largely repeats the two-band correction and the two should not be multiplied; read as a band-edge mass, with the two-band correction added, it gives 10. Masses of $0.1$ and $0.4\,m_0$ give 15 and 0.016.
- Silicon valleys with normal mass $0.19\,m_0$ give 2.1 at the same energy in this one-dimensional model (4.6 on the current at fixed beam density, since lighter electrons arrive faster). On a (100) face these valleys lie at a large in-plane wavevector, near 10 nm⁻¹, and where that is conserved they are strongly suppressed instead.
- Image forces, estimated as a uniform lowering of 0.125 eV, give 1.7. That is the mid-barrier value between two perfect metal faces for a relative permittivity of 4, and it is the smallest lowering along the barrier. The full classical profile diverges at the faces. Cut off 0.2 to 0.05 nm from them it gives about 3 to 8, or 2 to 4 with silicon (permittivity 11.7) as one face; smaller cutoffs give more.
- A field of 1 MV/cm, dropping 0.20 V towards the gate, gives 1.5. A rough breakdown field of 5 MV/cm would correspond to 1.0 V and a factor 9.
- An energy higher by $k_BT$ at 300 K gives 1.25 (1.4 on the current at fixed beam density).

A gate Fermi level 0.2 eV below the electron energy would leave the receiving states occupied with probability $4\times10^{-4}$, which is negligible for the beam; for the thermal gas, whose electrons lie lower, the same gate removes 2 to 6% of the current. Traps may matter more. Half the thickness transmits $4.3\times10^{-3}$, so if traps at mid-barrier let electrons cross at that rate, serving 0.4% of the area would rival direct tunnelling. This is a crude scale and not a trap model. Two such steps in sequence would double the area, and the position of the level matters more: in a one-dimensional model with a point well at mid-barrier, a level at the electron energy transmits about 0.3, one 0.6 eV below it $5\times10^{-4}$, and one 0.7 eV above it $2\times10^{-4}$. The absolute current is therefore uncertain by orders of magnitude. The role of the phase is not, as long as the electrons tunnel coherently through a real potential: with real growing and decaying solutions, the current is still their interference term. The numbers do change. At 5 MV/cm the solutions are Airy functions, and at the exit their ratio has size 0.91 and phase $122^\circ$ instead of 1 and $80.4^\circ$.

## Table of computed values

```
electron energy above Si edge: 0.10 eV
barrier offset: 1.50 eV; thickness: 2.0 nm
masses Si, barrier, gate: 0.92, 0.2, 1.0 m0
gate band bottom: -4.9 eV
k1 = 1.554 1/nm, k2 = 11.456 1/nm
kappa = 2.711 1/nm, kappa d = 5.422
gamma1 = 0.1246, gamma2 = 0.8452
phase of A/B = 80.41 degrees
exit |growing|, |decaying| = 1.093e-03, 1.093e-03
entrance |A|, |B| = 4.829e-06, 2.473e-01
entrance |A/B| = 1.953e-05
entrance density, both/decaying only - 1 = 6.51e-06
exit density, both/decaying only = 2.333
T by integration = 1.8901e-05
T closed form = 1.8901e-05
T thick limit = 1.8901e-05
beam density = 1.0e+19 1/cm3
beam speed in Si = 1.955e+05 m/s
incident current density = 3.133e+07 A/cm2
tunnel current density = 592.1 A/cm2
same amplitudes, other phases:
  phase   0 deg: J = 0.0 A/cm2
  phase  30 deg: J = 300.3 A/cm2
  phase  90 deg: J = 600.5 A/cm2
  phase 180 deg: J = 0.0 A/cm2
  phase 270 deg: J = -600.5 A/cm2
insulating collectors (band edge, mass):
  3.0 eV, 0.5 m0: exit A/B = 0.0470, R = 1.000000
  2.0 eV, 1.0 m0: exit A/B = 0.3149, R = 1.000000
neglected effects, factor on T:
  0.5 nm SiO2 (3.1 eV, 0.5 m0): 2.03e-03
  current with that layer: 1.20 A/cm2
  two-band dispersion, gap 5.8 eV: 3.43
  two-band kappa = 2.361 1/nm, mass 0.152 m0
  field 1 MV/cm (drop 0.20 V): 1.51
  drop at rough breakdown, 5 MV/cm: 1.0 V
  image lowering 0.125 eV (eps 4): 1.73
  Si valleys with mass 0.19 m0: 2.08
  barrier mass 0.15 m0: 3.59
  energy higher by kT = 0.0259 eV (300 K): 1.25
gate occupation, Fermi level 0.2 eV lower: 4.4e-04
T for half thickness = 4.27e-03
trap-served area fraction that rivals T: 4.4e-03
```
